# Biaxial stress coefficient of the E2(high) phonon in c-plane GaN

Let $z$ be the c axis of a wurtzite crystal and the normal of a c-plane film, and let $x$ lie along an in-plane lattice vector. Strains $\varepsilon_{ij}$ are tensor components measured from the stress-free crystal at the same temperature. Stresses $\sigma_{ij}$ are positive in tension, so a compressed film has negative in-plane stress. The frequency shift is $\Delta\omega=\omega-\omega_0$, in cm$^{-1}$, where $\omega_0$ belongs to the stress-free crystal. The film carries equal in-plane stresses, no shear and no normal stress:

$$
\sigma_{xx}=\sigma_{yy}=\sigma,\qquad \sigma_{zz}=0 .
$$

The quantity sought is $K$ in $\Delta\omega=K\sigma$, to first order in strain. The condition $\sigma_{zz}=0$ holds for a film with a free upper surface, at points many film thicknesses away from edges. It does not mean that the normal strain is zero.

The primitive cell holds two Ga and two N atoms. In an E2 vibration at zero wavevector all atoms move in the plane, and the two atoms of each species move oppositely. There are two such doublets, and E2(high) is the upper one. Let $Q_x$ and $Q_y$ be its two degenerate patterns, labelled by the direction in which the first atom of a species moves.

Strain changes the mass-weighted force-constant matrix, whose eigenvalues are $\omega^2$. First-order degenerate perturbation theory requires the change of this matrix within the space of $Q_x$ and $Q_y$, a real symmetric $2\times2$ matrix $W$ linear in strain. An eigenvalue $w$ of $W$ is the change of $\omega^2$. Since

$$
(\omega_0+\Delta\omega)^2=\omega_0^2+2\omega_0\Delta\omega+O(\Delta\omega^2),
$$

the shift is $\Delta\omega=w/(2\omega_0)$. The matrix of shifts is therefore $S=W/(2\omega_0)$.

Symmetry fixes the form of $S$. Write

$$
S=\begin{pmatrix} h+p & q\\ q& h-p\end{pmatrix}.
$$

The sixfold screw operation rotates displacements by $60^\circ$ and exchanges the two atoms of each species. Because these atoms move oppositely, the exchange adds a minus sign, which is a further rotation by $180^\circ$. The pair $(Q_x,Q_y)$ thus turns by $240^\circ$. The traceless part of a symmetric matrix turns through twice the angle of the vectors, so $p+iq$ gains the phase $480^\circ$, equivalent to $120^\circ$, while $h$ is unchanged.

The strain components transform as follows. Both $\varepsilon_{xx}+\varepsilon_{yy}$ and $\varepsilon_{zz}$ are unchanged. The combination $s=(\varepsilon_{xx}-\varepsilon_{yy})/2+i\varepsilon_{xy}$ gains the phase $120^\circ$, and $\varepsilon_{xz}+i\varepsilon_{yz}$ gains $60^\circ$. Their complex conjugates gain the opposite phases. A linear relation must match phases, so $h$ contains the two invariants and $p+iq$ is proportional to $s$. The mirror operation $x\to-x$ replaces both $p+iq$ and $s$ by their conjugates, which makes the constant of proportionality real. Calling it $2c$ gives

$$
h=a(\varepsilon_{xx}+\varepsilon_{yy})+b\,\varepsilon_{zz},\qquad
p=c(\varepsilon_{xx}-\varepsilon_{yy}),\qquad q=2c\,\varepsilon_{xy}.
$$

The eigenvalues of $S$ are $h\pm\sqrt{p^2+q^2}$, and so

$$
\Delta\omega_\pm=a(\varepsilon_{xx}+\varepsilon_{yy})+b\,\varepsilon_{zz}
\pm|c|\sqrt{(\varepsilon_{xx}-\varepsilon_{yy})^2+4\varepsilon_{xy}^2}.
$$

A numerical count of the invariant couplings also gives three constants. The deformation potentials $a$ and $b$ are shifts per unit strain. The third, $c$, measures the splitting. For equal in-plane strain $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon$ and $\varepsilon_{xy}=0$ the square root vanishes. The doublet stays degenerate and

$$
\Delta\omega=2a\varepsilon+b\,\varepsilon_{zz}. \tag{1}
$$

The factor 2 counts the two in-plane directions.

One point about the meaning of $a$ and $b$ matters later. When the cell is strained, its atoms also shift relative to one another until the forces on them vanish. If $u$ denotes these internal displacements, the measured response to a strain component $\eta$ is

$$
\frac{d\omega}{d\eta}=\left.\frac{\partial\omega}{\partial\eta}\right|_{u}
+\frac{\partial\omega}{\partial u}\cdot\frac{du}{d\eta}.
$$

Static stress leaves the atoms time to relax, so both terms belong in $a$ and $b$. The elastic constants must include the same relaxation.

The normal strain follows from elasticity. For equal in-plane strain the elastic energy per unit volume of a hexagonal crystal is

$$
U=(C_{11}+C_{12})\varepsilon^2+2C_{13}\,\varepsilon\,\varepsilon_{zz}+\tfrac12C_{33}\,\varepsilon_{zz}^2 .
$$

Its derivative with respect to $\varepsilon_{zz}$ is the normal stress:

$$
\sigma_{zz}=2C_{13}\,\varepsilon+C_{33}\,\varepsilon_{zz}.
$$

Setting this to zero gives

$$
\varepsilon_{zz}=-\frac{2C_{13}}{C_{33}}\,\varepsilon. \tag{2}
$$

With positive $C_{13}$, a film compressed in the plane expands along its normal. When $\varepsilon$ changes, both in-plane stresses do work, so $dU=2\sigma\,d\varepsilon$ at fixed $\varepsilon_{zz}$. Hence

$$
\sigma=\frac12\frac{\partial U}{\partial\varepsilon}
=(C_{11}+C_{12})\varepsilon+C_{13}\,\varepsilon_{zz}.
$$

Inserting (2) gives

$$
\sigma=M\varepsilon,\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}. \tag{3}
$$

Completing the square in the energy shows the same result in another way:

$$
U=M\varepsilon^2+\tfrac12C_{33}\left(\varepsilon_{zz}+\frac{2C_{13}}{C_{33}}\varepsilon\right)^2 .
$$

The free surface lets the second term fall to zero. What remains is the energy of a film with biaxial modulus $M$, which is smaller than $C_{11}+C_{12}$ because the film can relax along its normal. Stability of the crystal requires $M>0$, so the division that follows is safe.

Inserting (2) in (1) gives the shift per unit in-plane strain,

$$
\frac{\Delta\omega}{\varepsilon}=2a-\frac{2bC_{13}}{C_{33}}
=2\left(a-b\frac{C_{13}}{C_{33}}\right),
$$

and division by $\sigma/\varepsilon=M$ gives the stress coefficient:

$$
\boxed{K=\frac{2\left(a-b\,C_{13}/C_{33}\right)}{C_{11}+C_{12}-2C_{13}^2/C_{33}}
=\frac{2(aC_{33}-bC_{13})}{(C_{11}+C_{12})C_{33}-2C_{13}^2}} \tag{4}
$$

The second form follows on multiplying numerator and denominator by $C_{33}$. For negative $a$ and $b$ the two terms of the numerator oppose each other: in-plane compression raises the frequency, while the accompanying normal expansion lowers it. They would cancel at $b/a=C_{33}/C_{13}$.

It is useful to compare (4) with the result of setting $\varepsilon_{zz}=0$. Then $\Delta\omega=2a\varepsilon$ and $\sigma=(C_{11}+C_{12})\varepsilon$, so the ratio is

$$
K_0=\frac{2a}{C_{11}+C_{12}} .
$$

This describes a film held at fixed thickness, which needs a normal stress $\sigma_{zz}=2C_{13}\varepsilon$. To see what that stress does, consider a purely normal load with free sides. The condition $\sigma=0$ gives $\varepsilon=-C_{13}\varepsilon_{zz}/(C_{11}+C_{12})$. Equation (1) and the expression for $\sigma_{zz}$ become

$$
\Delta\omega=\left(b-\frac{2aC_{13}}{C_{11}+C_{12}}\right)\varepsilon_{zz},\qquad
\sigma_{zz}=\left(C_{33}-\frac{2C_{13}^2}{C_{11}+C_{12}}\right)\varepsilon_{zz}.
$$

Their ratio is the normal-stress coefficient

$$
K_z=\frac{b(C_{11}+C_{12})-2aC_{13}}{(C_{11}+C_{12})C_{33}-2C_{13}^2}.
$$

In the linear regime the shifts from the two kinds of stress add. At fixed thickness, therefore, $2a\varepsilon=K\sigma+K_z\sigma_{zz}$. Dividing by $\sigma=(C_{11}+C_{12})\varepsilon$ gives

$$
K_0-K=\frac{2C_{13}}{C_{11}+C_{12}}\,K_z. \tag{5}
$$

The error made by ignoring the normal strain is thus the response to a normal stress that the real film does not carry. Equal stress on all three axes has the coefficient $K+K_z$. A hydrostatic pressure $P$ means $\sigma_{ij}=-P\delta_{ij}$, so it shifts the line by $-(K+K_z)P$. A coefficient measured under pressure cannot replace $K$ in a film.

These relations were tested on a four-atom wurtzite model crystal with Morse bonds and soft angle forces. It is not a model of GaN; the angle forces were chosen soft so that normal strain would matter clearly. Separate small strains along $x$ and $z$, with relaxed atoms, gave $a=-915$ and $b=-887$ cm$^{-1}$, and $C_{11},C_{12},C_{13},C_{33}=232,130,117,246$ GPa. With the unrounded values, equation (4) gives $K=-3.927$ cm$^{-1}$/GPa (the rounded values above give $-3.93$). In a separate calculation the in-plane strain was imposed, the normal strain was varied until the normal stress vanished, and $K$ was read from the phonon frequencies and the in-plane stress. This also gave $-3.927$ cm$^{-1}$/GPa.

For the same crystal $K_0=-5.050$ cm$^{-1}$/GPa. A directly applied normal load gave $K_z=-1.744$ cm$^{-1}$/GPa, from which (5) predicts a difference of $-1.123$ cm$^{-1}$/GPa, as found. Freezing the atoms inside the strained cell, for both the phonon response and the elastic constants, changed $K$ to $-5.67$ cm$^{-1}$/GPa, about 44 % larger in magnitude than the relaxed value. Internal relaxation is therefore a large effect in this crystal. The size of the effect in GaN cannot be taken from it.

For a GaN film, take the rough typical values $a=-850$ and $b=-920$ cm$^{-1}$, with $C_{11}=390$, $C_{12}=145$, $C_{13}=105$ and $C_{33}=400$ GPa. The strain ratio is

$$
\frac{\varepsilon_{zz}}{\varepsilon}=-\frac{2\times105}{400}=-0.525 .
$$

The shift per unit in-plane strain and the modulus are

$$
2\left(-850+920\times\frac{105}{400}\right)=-1217\ \text{cm}^{-1},
$$

$$
M=390+145-\frac{2\times105^2}{400}=479.9\ \text{GPa}.
$$

Their quotient is

$$
K=\frac{-1217}{479.9}=-2.54\ \text{cm}^{-1}/\text{GPa}.
$$

Each GPa of in-plane compression raises the line by about 2.5 cm$^{-1}$. Ignoring the normal strain would give $K_0=-3.18$ cm$^{-1}$/GPa, 25 % larger in magnitude than $K$. The normal-stress coefficient is $K_z=-1.63$ cm$^{-1}$/GPa, and equal stress on all three axes gives $-4.17$ cm$^{-1}$/GPa.

Suppose that the line lies 2.0 cm$^{-1}$ above its stress-free position, a shift chosen as typical of a compressed film on sapphire. Then

$$
\sigma=\frac{2.0}{-2.536}=-0.79\ \text{GPa},\qquad
\varepsilon=\frac{-0.789}{479.9}=-0.164\,\% ,
$$

and $\varepsilon_{zz}=-0.525\,\varepsilon=+0.086\,\%$. In equation (1) the in-plane strain contributes about $+2.8$ cm$^{-1}$ and the normal strain about $-0.8$ cm$^{-1}$, which add to the shift assumed. An error of 0.1 cm$^{-1}$ in the stress-free reference changes the inferred stress by about 0.04 GPa.

The accuracy of the conversion depends on its inputs. If each of the six inputs is uncertain by 5 % and the errors are independent, $K$ is uncertain by about 9 %, which makes the inferred stress in this film uncertain by about 0.07 GPa. Correlated errors, as when $a$ and $b$ come from one fit, can give a different figure. The 5 % is an assumption: values of $|K|$ reported for GaN range from about 2.4 to above 4 cm$^{-1}$/GPa, and $|K|=2.4$ and $4.2$ would turn the example shift into $-0.83$ and $-0.48$ GPa. Nonlinearity was tested only in the model crystal, where the ratio of shift to stress at the same in-plane strain is 0.75 % smaller in magnitude than its small-strain limit. The figure for GaN may differ.

Unequal in-plane stresses form a second case. With $\sigma_{zz}=0$ and no shear, Hooke's law gives

$$
\sigma_{xx}+\sigma_{yy}=(C_{11}+C_{12})(\varepsilon_{xx}+\varepsilon_{yy})+2C_{13}\varepsilon_{zz},
$$

$$
\varepsilon_{zz}=-\frac{C_{13}}{C_{33}}(\varepsilon_{xx}+\varepsilon_{yy}),\qquad
\sigma_{xx}-\sigma_{yy}=(C_{11}-C_{12})(\varepsilon_{xx}-\varepsilon_{yy}).
$$

The first two relations combine to $\sigma_{xx}+\sigma_{yy}=M(\varepsilon_{xx}+\varepsilon_{yy})$. The mean shift of the doublet and its splitting are therefore

$$
\overline{\Delta\omega}=K\,\frac{\sigma_{xx}+\sigma_{yy}}{2},\qquad
\omega_+-\omega_-=\frac{2|c|\,|\sigma_{xx}-\sigma_{yy}|}{C_{11}-C_{12}} .
$$

The mean of the two line positions measures the average in-plane stress. A single unresolved line gives this mean only if both components contribute equally. Polarized light can select one component, whose shift also contains half the splitting. In a narrow ridge that has relaxed fully across its width, one stress is zero, and $\overline{\Delta\omega}/K$ gives half of the stress along the ridge. For the example film, a stress difference equal to 5 % of $|\sigma|$ and a trial value $|c|=400$ cm$^{-1}$ give a splitting of 0.13 cm$^{-1}$. This is small beside a Raman line width of a few cm$^{-1}$, itself a rough figure. The fully relaxed ridge is different. With the strain along it held at $-0.164\,\%$, the stress along it is $-0.53$ GPa, the mean shift is 0.68 cm$^{-1}$ and the same trial $|c|$ gives a splitting of 1.7 cm$^{-1}$. The two components then lie at $-0.19$ and $+1.55$ cm$^{-1}$. Parallel and crossed polarization along the stress axes each select one of them, and division of either by $K$ does not give half of the stress.

The conversion assumes that the film and the stress-free reference have the same temperature. An operating device heats up, which breaks this assumption unless the reference is corrected. With a rough thermal slope of $-0.015$ cm$^{-1}$/K, heating by 10 K lowers the line by 0.15 cm$^{-1}$, which would be read as 0.06 GPa of false tension. Heating by 100 K lowers it by 1.5 cm$^{-1}$, or 0.59 GPa of false tension, about three quarters of the stress magnitude in the example. Unequal expansion of film and substrate adds a real change of stress, which this estimate leaves out. A stress map of a powered device therefore needs a separate measure of temperature.

An electric field along $z$ also strains the film. With the piezoelectric constant $e_{33}$, the normal stress becomes $\sigma_{zz}=2C_{13}\varepsilon+C_{33}\varepsilon_{zz}-e_{33}E_z$. If the substrate holds $\varepsilon$ fixed, the condition $\sigma_{zz}=0$ adds a normal strain $e_{33}E_z/C_{33}$. For 1 MV/cm and a rough $e_{33}=0.7$ C/m$^2$ its size is 0.0175 %, and multiplication by $|b|$ gives a shift of 0.16 cm$^{-1}$. This is 8 % of the example shift, and its sign follows the direction of the field relative to the polar axis. It is not the error of the inferred stress, because the field also changes the in-plane stress by $(C_{13}e_{33}/C_{33}-e_{31})E_z$. For a rough $e_{31}$ between $-0.35$ and $-0.5$ C/m$^2$ this is 0.05 to 0.07 GPa, close to the 0.06 GPa that the shift would be read as. Equation (4) itself assumes zero macroscopic field, that is, screened polarization charge. Without screening, the strain of the example film alone would produce about 0.2 MV/cm for a relative permittivity of 10.

Free electrons can also strain the film. If a normal strain changes the energy of each electron by $\Xi\varepsilon_{zz}$, a density $n$ adds $n\Xi\varepsilon_{zz}$ to the energy density. Minimizing at fixed $\varepsilon$ adds the strain $-n\Xi/C_{33}$. For $n=10^{19}$ cm$^{-3}$ and a rough $|\Xi|=8$ eV its size is 0.0032 %, and the shift is 0.03 cm$^{-1}$. Direct changes of the force constants by the field or by the electrons are not included in these two estimates. For the field this omitted part need not be small: the field pushes the two species apart along $z$ even in a fixed cell, and in the model crystal charges of $\pm2.7e$ at 1 MV/cm shift the line by about 0.9 cm$^{-1}$ in this way, several times the strain estimate. The figure for GaN cannot be taken from the model, but 0.16 cm$^{-1}$ must not be read as the total effect of the field.

Carriers have no first-order effect on E2(high) through the macroscopic electric field. The two atoms of a species have equal in-plane effective charges and opposite displacements, so their dipoles cancel and the mode does not couple to a long-wavelength plasmon. The polar A1(LO) mode does carry a dipole and mixes with the plasmon, so its position depends on carrier density as well as on strain. This is why E2(high) suits the measurement of stress in doped films, while the coupled A1(LO) line can serve for the carrier density once the stress is known, provided that the density is high enough to shift the line measurably and that plasmon damping does not broaden it too much.

## Computed results

```
Constants allowed by symmetry: 3
MODEL CRYSTAL (test only)
E2(high) frequency: 661.2 cm^-1
a, b: -915.2, -886.9 cm^-1
C11, C12: 232.3, 130.1 GPa
C13, C33: 116.7, 245.8 GPa
Normal/in-plane strain, direct: -0.94920
Normal/in-plane strain, formula: -0.94920
M direct: 251.731 GPa
M formula: 251.731 GPa
K direct: -3.927007 cm^-1/GPa
K formula: -3.927007 cm^-1/GPa
K without normal strain: -5.0499 cm^-1/GPa
Normal-stress coefficient, direct: -1.7444 cm^-1/GPa
K error predicted from it: -1.1229 cm^-1/GPa
K with frozen internal atoms: -5.6735 cm^-1/GPa
Splitting ratio, xy shear to xx strain: 2.0000
GaN FILM (rough typical inputs)
a, b: -850, -920 cm^-1
C11, C12, C13, C33: 390, 145, 105, 400 GPa
Normal/in-plane strain: -0.5250
Shift per in-plane strain: -1217.0 cm^-1
Biaxial modulus M: 479.88 GPa
Biaxial coefficient K: -2.5361 cm^-1/GPa
K without normal strain: -3.1776 cm^-1/GPa
Coefficient, equal stress on 3 axes: -4.1704 cm^-1/GPa
Coefficient, normal stress only: -1.6343 cm^-1/GPa
Chosen shift: 2.00 cm^-1
In-plane stress: -0.7886 GPa
In-plane strain: -0.1643 %
Normal strain: 0.0863 %
EFFECTS LEFT OUT
K spread, 5 % in each input (quadrature): 8.6 %
Model-crystal change of K at this strain: -0.75 %
Rough thermal slope: -0.015 cm^-1/K
Heating 10 K: shift -0.15 cm^-1
  read as false stress: 0.059 GPa
Heating 100 K: shift -1.50 cm^-1
  read as false stress: 0.591 GPa
Trial c: 400 cm^-1; imbalance: 5 %
Splitting from imbalance: 0.129 cm^-1
Field: 1.0 MV/cm; rough e33: 0.7 C/m^2
Piezoelectric normal strain, size: 0.0175 %
Piezoelectric shift, size: 0.161 cm^-1
Electrons: 1e+19 cm^-3; rough potential: 8 eV
Carrier normal strain, size: 0.0032 %
Carrier-strain shift, size: 0.029 cm^-1
```
